\section{Trench widths that fit lamellae: limits and scaling}

A lamellar diblock between two parallel walls fits without strain at
\begin{equation}
W=\begin{cases} nL_0, & n=1,2,\dots \quad\text{same block wets both walls},\\ \left(n+\tfrac12\right)L_0, & n=0,1,\dots \quad\text{opposite blocks wet the walls}.\end{cases}
\end{equation}
Here $L_0$ is the bulk period and $W$ is the effective width, the distance open to the copolymer. If each wall carries a coating of thickness $t$, then $W$ is the trench opening minus $2t$. The working case is PS-b-PMMA with $L_0=$ 28 nm between two PMMA-wetted oxide walls.

\subsection{Counting layers}

Take equal volumes of the two blocks and lamellae parallel to the walls. A monolayer is one layer of chains, running from the middle of a PS domain to the middle of a PMMA domain. It is $L_0/2$ thick and holds one PS/PMMA interface. Neighbouring monolayers meet at like blocks, so $m$ unstrained monolayers fill
\begin{equation}
W=\frac{mL_0}{2}.
\end{equation}
The end blocks are alike for even $m$ and opposite for odd $m$. Setting $m=2n$ or $m=2n+1$ gives the two width rules. Each wall layer is a half domain of thickness $L_0/4$, here 7 nm.

\subsection{Dimensional analysis}

Let $\gamma$ be the PS/PMMA interfacial tension and $\Delta\gamma>0$ the extra energy per area when a wall touches its disfavoured block, equal for both walls. The quantities $W,L_0,\gamma,\Delta\gamma$ contain two independent dimensions, length and energy per area. Two groups remain:
\begin{equation}
w=\frac{W}{L_0},\qquad s=\frac{\Delta\gamma}{\gamma}.
\end{equation}
The model takes $0<s<1$. A disfavoured contact then costs less than covering the wall with a film of the favoured block, which would create a new interface of tension $\gamma$.

\subsection{Energy of a strained stack}

Assume incompressible chains whose stretching energy grows as the square of monolayer thickness $h$. The number of chains per area grows as $h$, so a monolayer costs $\gamma+Kh^3$ per area. The bulk energy per volume, $(\gamma+Kh^3)/h$, has its minimum at $h=L_0/2$, which fixes $K=4\gamma/L_0^3$. Since $h^3$ is convex for $h>0$, equal thicknesses $h=W/m$ minimise the energy of a stack:
\begin{equation}
\frac{G_m}{\gamma}=m+\frac{4w^3}{m^2}.
\end{equation}
The same volume in bulk costs $3w$. With the stretch ratio $\lambda=2w/m$, the excess is
\begin{equation}
E_m=\frac{G_m}{\gamma}-3w=\frac m2(\lambda-1)^2(\lambda+2).
\end{equation}
For a width error $\delta=W-mL_0/2$ this becomes
\begin{equation}
E_m=\frac{6}{m}\left(\frac{\delta}{L_0}\right)^2+\frac{4}{m^2}\left(\frac{\delta}{L_0}\right)^3 .
\end{equation}
The first term is the small-error law. The second makes stretching costlier than compression by the same $|\delta|$. At fixed $\delta$, the leading cost falls as $1/m$ because more layers share the error.

\subsection{The competing orientation}

Lamellae can also turn so that their interfaces meet the walls at right angles. Take these interfaces as straight and their period as $L_0$. Half of each wall then touches its disfavoured block, for a total excess $s$. A parallel stack of the wrong parity costs at least $s$ as well, since at least one wall has the wrong contact. Parallel lamellae of the right parity therefore have the lowest energy among these states when $E_m<s$ for some allowed $m$.

Solving $E_m=s$ gives the edges of each parallel window:
\begin{equation}
W_-=mL_0\sin\varphi,\qquad W_+=mL_0\sin\left(\frac\pi3-\varphi\right),\qquad \varphi=\frac13\arcsin\left(1-\frac sm\right).
\end{equation}

\subsection{Weak and strong wall preference}

For small $s$, put $q=\sqrt{2s/(3m)}$. Expanding $E_m=s$ in $q$ gives
\begin{equation}
W_\pm=\frac{mL_0}{2}\left(1\pm q-\frac{q^2}{6}\pm\frac{5q^3}{72}+\dots\right).
\end{equation}
To leading order the full window width is $L_0\sqrt{2ms/3}$, and its relative correction is $5q^2/72$. The midpoint moves below $mL_0/2$ by $sL_0/18$, whatever $m$ is. As $s\to0$, the windows shrink to the unstrained widths.

For $s\to1$, the lowest edge with like walls ($m=2$) tends to a finite width:
\begin{equation}
\frac{W_-}{L_0}=w_1+\frac{1-s}{3(1-w_1^2)}+\dots,\qquad w_1=2\sin\frac{\pi}{18}.
\end{equation}
For $L_0=$ 28 nm the limit $w_1L_0$ is 9.72 nm. With opposite walls ($m=1$), the lowest edge instead goes to zero:
\begin{equation}
\frac{W_-}{L_0}=\frac{1-s}{3}+\frac43\left(\frac{1-s}{3}\right)^3+\dots
\end{equation}

\subsection{Narrow and wide trenches}

At fixed $s$, a trench narrower than the lowest edge has $E_m>s$, and the turned lamellae win. In wider trenches, neighbouring stacks $m$ and $m+2$ compete. Let $x=(m+1)/2$, the midpoint of their unstrained widths in units of $L_0$. Equating $G_m$ and $G_{m+2}$ gives the crossing width
\begin{equation}
w_x=\left[\frac{(x^2-\frac14)^2}{x}\right]^{1/3}=x-\frac{1}{6x}+\dots
\end{equation}
Both stacks have the same excess there:
\begin{equation}
s_c(x)=3x+\frac1{4x}-3w_x=\frac{3}{4x}+\frac{1}{48x^3}+\dots
\end{equation}
Every term of this series is positive, so $s_c$ falls with $x$. Two regimes follow:
\begin{itemize}
\item If $s<s_c(x)$, a gap of turned lamellae separates the two parallel windows.
\item If $s>s_c(x)$, the windows overlap, and the layer count changes at $w_x$.
\end{itemize}
The leading estimate of the crossover is $x=3/(4s)$. Beyond it, each stack owns a range of widths that tends to $L_0$, with relative correction $2/(3m^2)$ for large $m$.

\subsection{Numbers for the PMMA-wetted trench}

Both walls prefer PMMA, so $m=2n$. Take an assumed preference $s=$ 0.25. The edges and crossings below belong to the model with this value. The crossing column refers to the change from $n$ to $n+1$ periods, at $x=n+\frac12$.

\begin{center}
\begin{tabular}{cccccc}
$n$ & $nL_0$ (nm) & $W_-$ (nm) & $W_+$ (nm) & $w_xL_0$ (nm) & $s_c$ \\ \hline
1 & 28.0 & 19.5 & 35.7 & 38.8 & 0.506 \\
2 & 56.0 & 44.1 & 67.1 & 68.1 & 0.301 \\
3 & 84.0 & 69.6 & 97.6 & 96.7 & 0.215
\end{tabular}
\end{center}

Gaps remain between $n=1$ and 2 and between $n=2$ and 3. The second runs from 67.1 to 69.6 nm. From the change $n=3\to4$ onward the gaps are closed, because $s$ exceeds $s_c$ there and $s_c$ keeps falling. The leading estimate puts the crossover at $x=$ 3, between the last open gap at $x=5/2$ and the first closed one at $x=7/2$.

Now take a trench with $W=$ 90 nm.
\begin{enumerate}
\item The nearest unstrained width is $3L_0=$ 84 nm, so $\delta=$ 6 nm.
\item The excess is $E_6=$ 0.0470. Its quadratic term alone gives 0.0459.
\item This is below $s$ and below the excess for two or four periods. The model selects three periods parallel to the walls.
\item Inner domains are $W/6=$ 15 nm thick and wall layers $W/12=$ 7.50 nm, against 14 and 7 nm without strain.
\end{enumerate}

If one wall is changed to prefer PS, the unstrained widths become 14, 42 and 70 nm for $n=0,1,2$.